Selective tungsten CVD: reading adatom loss and surface diffusion from nucleation data

Three incubation times on wide SiO₂ masks and one critical stripe width determine four quantities: the adatom desorption time τ_des, the critical adatom density n_c, the etch coefficient k_e and the surface diffusivity D_s. This page carries out the inversion, propagates the data errors and tests the outcome on a second stripe width.

1. Model and conventions

Tungsten grows on Si or metal windows, and the SiO₂ between them is the mask. The mask receives F adatoms per area and time. An adatom desorbs at the rate 1/τ_des or is removed by an etchant at the rate k_e p_etch, so its lifetime τ obeys

1/τ = 1/τ_des + k_e p_etch.

The adatom density n(x,t) starts at zero. Tungsten islands appear where n reaches n_c, and until then

∂n/∂t = F − n/τ + D_s ∂²n/∂x².

The quantities F, τ_des, n_c and D_s are taken not to depend on p_etch, and τ_des, n_c, k_e and D_s not to depend on F.

Wide mask. Far from every window the diffusion term vanishes, and n = Fτ[1 − exp(−t/τ)]. Setting n = n_c gives the incubation time

t_inc = −τ ln[1 − n_c/(Fτ)] for Fτ > n_c.

For Fτ ≤ n_c the density stays below n_c at every finite time, and the mask remains clean.

Stripe. Let the mask occupy −w/2 < x < w/2 between two windows that absorb every arriving adatom, so n = 0 at both edges. With L = (D_s τ)^(1/2) the steady solution is

n_ss(x) = Fτ[1 − cosh(x/L)/cosh(w/(2L))],

which is largest at x = 0. The difference n_ss − n equals exp(−t/τ) times a solution of the plain diffusion equation with zero edges and initial value n_ss. By the maximum principle that solution stays between 0 and Fτ. Hence n stays below n_ss and approaches it, and the stripe remains clean for all time if and only if

Fτ[1 − 1/cosh(w/(2L))] ≤ n_c.

For Fτ > n_c, equality defines the critical width w_c. The wide-mask result gives 1 − n_c/(Fτ) = exp(−t_inc/τ), so at the same F and τ

cosh(w_c/(2L)) = exp(t_inc/τ).

This relation contains neither F nor n_c.

2. The data

The following values are made for the exercise and rounded as readings would be. Errors are one standard deviation and independent of each other.

- Supply F₁ = 2.0 × 10¹¹ cm⁻² s⁻¹, with a calibration error of 5 %. The higher supply is F₂ = rF₁ with r = 2, and r is taken as free of error.
- Wide mask, F₁, no etchant: t₁ = 55.5 ± 0.5 s.
- Wide mask, F₂, no etchant: t₂ = 18.8 ± 0.2 s.
- Wide mask, F₂, p_etch = 0.50 Pa (taken as free of error): t₃ = 25.0 ± 0.3 s.
- Stripes, F₁, no etchant: critical width w₁ = 0.82 ± 0.02 µm.
- Stripes, F₂, no etchant: critical width w₂ = 0.43 ± 0.02 µm. This reading is held back for the test.

The stripe runs last 600 s.

Task: find τ_des, n_c, k_e and D_s with their errors, then the etchant pressure that keeps a wide mask clean at F₂.

3. Inversion

Write s = 1/τ_des, a₁ = exp(−s t₁) and a₂ = exp(−s t₂).

Step 1, the desorption time. Both runs without etchant end at the same n_c, so F₁(1 − a₁)/s = F₂(1 − a₂)/s, or

1 − a₁ = r(1 − a₂).

The unknown n_c has dropped out. To see whether a solution exists, follow the ratio (1 − a₁)/(1 − a₂) as s grows. Its logarithm has the derivative [h(s t₁) − h(s t₂)]/s with h(z) = z/(exp(z) − 1). Since h decreases and t₁ > t₂, the ratio falls steadily, from t₁/t₂ at s → 0 to 1 at s → ∞. There is one positive solution if t₁/t₂ > r > 1, and none if t₁/t₂ ≤ r. Doubling the supply of a mask without loss would halve the incubation time; a larger reduction is the signature of loss.

Here t₁/t₂ = 2.95, which exceeds r. The numerical root is s t₁ = 1.39, so

τ_des = 39.9 s.

Step 2, the critical density. Define T = n_c/F₁ = (1 − a₁)/s, the time in which supply F₁ would deliver n_c without loss. It comes out as T = 30.0 s, and

n_c = F₁T = 6.00 × 10¹² cm⁻².

Step 3, the etch coefficient. With etchant the loss rate is s₃ = s + k_e p_etch. The third run gives

[1 − exp(−s₃t₃)]/s₃ = T/r.

The left side falls from t₃ to 0 as s₃ grows, so there is one solution because T/r = 15.0 s is shorter than t₃. It is s₃ = 0.0451 s⁻¹, and

k_e = (s₃ − s)/p_etch = 0.0401 Pa⁻¹ s⁻¹.

Step 4, the diffusivity. With q₁ = arcosh(1/a₁) = 2.07,

L = w₁/(2q₁) = 198 nm and D_s = L²s = 985 nm²/s.

This step treats w₁ as a steady-state width. At the end of a stripe run the density at the centre lies below n_ss by at most Fτ exp(−t/τ). Relative to n_c, at the higher supply, this is 8.0 × 10⁻⁷. The resulting shift of either critical width is smaller than its quoted error.

4. How the data errors carry through

The parameters share t₁ and t₂, so their errors are correlated. The safe route is to differentiate each result with respect to the independent readings and to combine the contributions in quadrature at the very end.

Loss rate. Differentiating 1 − a₁ = r(1 − a₂) gives

ds = s(a₁ dt₁ − r a₂ dt₂)/K, with K = r a₂t₂ − a₁t₁.

Since a₁t₁ = T h(s t₁) and r a₂t₂ = T h(s t₂), we have K = T[h(s t₂) − h(s t₁)] > 0. A longer t₁ therefore raises the inferred loss, and a longer t₂ lowers it. The relative error of τ_des equals that of s.

For weak loss, h(z) ≈ 1 − z/2 and T ≈ t₁, so K ≈ s t₁(t₁ − t₂)/2. The relative error of τ_des then grows in proportion to τ_des itself: incubation times much shorter than the lifetime determine it poorly.

Critical density. From T = (1 − a₁)/s,

dT = a₁ dt₁ − M₁ ds, with M₁ = [1 − (1 + s t₁)a₁]/s²,

and dn_c/n_c = dF₁/F₁ + dT/T.

Etch coefficient. With a₃ = exp(−s₃t₃) and M₃ = [1 − (1 + s₃t₃)a₃]/s₃²,

ds₃ = (a₃ dt₃ − dT/r)/M₃ and dk_e = (ds₃ − ds)/p_etch.

Diffusivity. From cosh q₁ = exp(s t₁),

dq₁ = (s dt₁ + t₁ ds)/(1 − a₁²)^(1/2),

dD_s/D_s = 2 dw₁/w₁ − 2 dq₁/q₁ + ds/s.

Inserting ds and dT leaves each parameter as a sum over independent readings. The list gives the change of each parameter, in percent, when one reading rises by its own error.

- τ_des: t₁ gives -1.3; t₂ gives 2.6.
- n_c: t₁ gives -0.3; t₂ gives 1.4; F₁ gives 5.0.
- k_e: t₁ gives -0.2; t₂ gives -3.6; t₃ gives 3.2.
- D_s: t₁ gives -1.8; t₂ gives 1.0; w₁ gives 4.9.

Quadrature over each line yields the results:

- τ_des = 39.9 ± 1.2 s
- n_c = 6.00 × 10¹² cm⁻², relative error 5.2 %
- k_e = 0.0401 ± 0.0019 Pa⁻¹ s⁻¹
- D_s = 985 ± 52 nm²/s

Three lessons follow from the budget.

First, the calibration of F₁ dominates the error of n_c but does not enter τ_des, k_e or D_s. The supplies enter these three only through r.

Second, correlation matters for k_e. A change of t₁ or t₂ moves s and s₃ in the same direction, so part of it cancels in s₃ − s. Treating the two rates as independent would give a relative error of 8.5 %, against 4.8 % from the full derivation.

Third, w₁ contributes the largest part of the error of D_s. A finer ladder of stripe widths that lowers the error of w₁ is the first improvement to make there.

The linear formulas can be compared with a fresh solution. Raising t₂ by its full error and solving step 1 again gives τ_des = 41.0 s; the linear estimate is 41.0 s.

5. Test on the second stripe width

At F₂ the same L applies, so with q₂ = arcosh(1/a₂) the model predicts

w₂ = w₁q₂/q₁.

Its error follows from

dw₂/w₂ = dw₁/w₁ + dq₂/q₂ − dq₁/q₁, with dq₂ = (s dt₂ + t₂ ds)/(1 − a₂²)^(1/2).

The prediction is 0.416 ± 0.011 µm. The reading held back is 0.43 ± 0.02 µm, and the two agree within one combined standard deviation.

Would a model without loss pass as well? For τ → ∞ the steady-state stripe condition becomes Fw²/(8D_s) ≤ n_c. The critical width then scales as F^(−1/2), which predicts w₁/r^(1/2) = 0.580 µm at F₂. This lies 6.1 combined standard deviations from the reading. If the stripes have reached steady state, their widths thus also speak for adatom loss.

6. Using the result: a clean wide mask at F₂

A wide mask stays clean at F₂ if F₂τ ≤ n_c, that is, if s + k_e p_etch ≥ r/T. The smallest sufficient pressure is

p* = (r/T − s)/k_e = 1.04 Pa.

It is higher than the pressure of the third run, so the estimate uses the premise that etch loss stays proportional to p_etch up to p*. Its error follows from the same differentials:

dp*/p* = (−r dT/T² − ds)/(r/T − s) − (ds₃ − ds)/(s₃ − s).

After sorting by readings and adding in quadrature, p* = 1.04 ± 0.04 Pa. The calibration error of F₁ is absent, because p* contains n_c and F₂ only through their ratio T/r. A setting two standard deviations above the estimate is 1.13 Pa.